# Dipole subtraction in Fourier interpolation of phonons in polar crystals

## The form of the long-range term

In a polar insulator, a slowly varying displacement wave whose polarization has a longitudinal part creates a macroscopic field. For wavelengths short enough to neglect retardation this field is a gradient, so it points along $\mathbf q$. Three facts fix most of the force matrix it causes. With the displacement as first index of $Z^*$ and the field as second, the source is the charge of the wave, proportional to $\mathbf u_{\kappa'}\cdot Z^*_{\kappa'}\mathbf q$; the force on atom $\kappa$ is proportional to $Z^*_\kappa\mathbf q$; and a force constant has the dimension charge²/volume, so the wave vector must cancel in magnitude. The denominator must then be a scalar of second order in $\mathbf q$ that describes the electronic screening. Gauss's law selects it: only the component of $\varepsilon\mathbf E$ along $\mathbf q$ enters, and $\mathbf E$ itself points along $\mathbf q$, which gives $\mathbf q\cdot\varepsilon\cdot\mathbf q$. Hence

$$C^{\rm NA}_{\kappa\kappa'}\propto\frac{1}{\Omega}\,\frac{(Z^*_\kappa\mathbf q)(Z^*_{\kappa'}\mathbf q)^T}{\mathbf q\cdot\varepsilon\cdot\mathbf q}.$$

This depends on the direction of $\mathbf q$ but not on its length, so it has no single value at $\mathbf q=0$. A finite Fourier sum is continuous there and cannot represent it. The cure is to interpolate only what is left after this term, in lattice-periodic form, has been removed.

## The macroscopic term

Atomic units with Gaussian electrostatics are used, with harmonic motion and electrons that follow the ions at once. Let $u$ collect the ionic displacements and $w$ the electronic coordinates of one cell. At zero wave vector and fixed macroscopic field $\mathbf E$ the energy is

$$F=\tfrac12u^TAu+u^TBw+\tfrac12w^THw-(u^Ta+w^Tb)\mathbf E .$$

Setting $\partial F/\partial w=0$ gives $w=H^{-1}(b\mathbf E-B^Tu)$. Substitution leaves

$$F=\tfrac12u^T(A-BH^{-1}B^T)u-u^T(a-BH^{-1}b)\mathbf E-\tfrac12\mathbf E^Tb^TH^{-1}b\,\mathbf E .$$

The coefficients of the three terms define the zero-field force matrix $C(\Gamma)$, the Born charges $Z^*=a-BH^{-1}b$ and the clamped-ion dielectric tensor $\varepsilon=1+(4\pi/\Omega)\,b^TH^{-1}b$. The row index of $Z^*_{\kappa,\alpha\beta}$ is the displacement, the column index the field.

For a long wave with $\mathbf E=\hat{\mathbf q}E$ and no free charge, $\hat{\mathbf q}\cdot\mathbf D=0$:

$$(\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q})E+\frac{4\pi}{\Omega}\sum_{\kappa'}\mathbf u_{\kappa'}\cdot Z^*_{\kappa'}\hat{\mathbf q}=0 .$$

Solving for $E$ and inserting it into the force $-C(\Gamma)u+Z^*\hat{\mathbf q}E$ gives a second restoring force. Thus

$$C_{\kappa\kappa'}(\mathbf q\to0)=C_{\kappa\kappa'}(\Gamma)+\frac{4\pi}{\Omega}\frac{(Z^*_\kappa\mathbf q)(Z^*_{\kappa'}\mathbf q)^T}{\mathbf q\cdot\varepsilon\cdot\mathbf q}.\tag{1}$$

The sign is positive: the field opposes the polarization that makes it and stiffens longitudinal modes.

## The periodic dipole matrix

**Real space.** The potential of a unit charge in the medium obeys $\nabla\cdot(\varepsilon\nabla\phi)=-4\pi\delta(\mathbf d)$. With $\mathbf d=\varepsilon^{1/2}\mathbf x$ this becomes $\nabla_x^2\phi=-4\pi\delta(\mathbf x)/\sqrt{\det\varepsilon}$, so

$$\phi=\frac{1}{D\sqrt{\det\varepsilon}},\qquad D^2=\mathbf d\cdot\varepsilon^{-1}\cdot\mathbf d .$$

Two displaced ions carry dipoles, and their force constant is $Z^*_\kappa(-\nabla\nabla\phi)Z^{*T}_{\kappa'}$, which falls as $d^{-3}$.

**Smoothing.** Replace $1/D$ by $\mathrm{erf}(\Lambda D)/D$. In the scaled coordinate this is the potential of a Gaussian charge, whose transform is $e^{-k_x^2/4\Lambda^2}$. Since $\mathbf k_x=\varepsilon^{1/2}\mathbf k$, and the volume factor $\sqrt{\det\varepsilon}$ cancels the prefactor, the transform of the smoothed $\phi$ is

$$\tilde\phi(\mathbf k)=\frac{4\pi}{\mathbf k\cdot\varepsilon\cdot\mathbf k}\,e^{-\mathbf k\cdot\varepsilon\cdot\mathbf k/4\Lambda^2},$$

and $-\nabla\nabla$ multiplies it by $+\mathbf k\mathbf k$. The part left out, $\mathrm{erfc}(\Lambda D)/D$, is short-ranged and may stay in the data to be interpolated.

**Lattice sum.** Use the phase convention $C_{\kappa\kappa'}(\mathbf q)=\sum_{\mathbf R}\Phi(\mathbf R)e^{i\mathbf q\cdot(\mathbf R+\mathbf x)}$ with $\mathbf x=\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa$. For an even function $f$ with transform $\tilde f$,

$$\sum_{\mathbf R}f(\mathbf R+\mathbf x)e^{i\mathbf q\cdot(\mathbf R+\mathbf x)}=\int\!\frac{d^3k}{(2\pi)^3}\tilde f(\mathbf k)e^{i(\mathbf k+\mathbf q)\cdot\mathbf x}\sum_{\mathbf R}e^{i(\mathbf k+\mathbf q)\cdot\mathbf R}.$$

The last sum is $[(2\pi)^3/\Omega]\sum_{\mathbf G}\delta(\mathbf k+\mathbf q-\mathbf G)$, which sets $\mathbf k=\mathbf G-\mathbf q$. Renaming $\mathbf G\to-\mathbf G$ and using evenness gives $\Omega^{-1}\sum_{\mathbf G}\tilde f(\mathbf q+\mathbf G)e^{-i\mathbf G\cdot\mathbf x}$. With $\mathbf K=\mathbf q+\mathbf G$,

$$C^{\rm DD}_{\kappa\kappa'}(\mathbf q)=\frac{4\pi}{\Omega}\sum_{\mathbf G}\frac{(Z^*_\kappa\mathbf K)(Z^*_{\kappa'}\mathbf K)^T}{\mathbf K\cdot\varepsilon\cdot\mathbf K}e^{-\mathbf K\cdot\varepsilon\cdot\mathbf K/4\Lambda^2}e^{-i\mathbf G\cdot\mathbf x}.\tag{2}$$

At $\Gamma$ the term $\mathbf K=0$ is omitted, because the data there are taken at zero macroscopic field. The sum contains a finite self-term from $\mathbf d=0$. It is a constant on-site block, is interpolated without error, and cancels on restoration.

Near $\Gamma$ the term $\mathbf G=0$ equals the jump in (1) times $1-\mathbf q\cdot\varepsilon\cdot\mathbf q/4\Lambda^2+\dots$. The correction cancels the denominator and leaves a polynomial in $\mathbf q$. Therefore $C-C^{\rm DD}$ is continuous at $\Gamma$.

## The algorithm

1. Compute $C(\mathbf q_j)$ on an $N\times N\times N$ grid containing $\Gamma$, together with $Z^*$ and $\varepsilon$.
2. Form $S(\mathbf q_j)=C(\mathbf q_j)-C^{\rm DD}(\mathbf q_j)$.
3. Transform back: $\Phi^S(\mathbf R)=N^{-3}\sum_jS(\mathbf q_j)e^{-i\mathbf q_j\cdot(\mathbf R+\mathbf x)}$. Periodic images of $\mathbf R$ in the supercell share one constant. Assign it to the image with the smallest $|\mathbf R+\mathbf x|$, in equal parts if several tie.
4. At any $\mathbf q$, evaluate $C(\mathbf q)\approx\sum_{\mathbf R}\Phi^S(\mathbf R)e^{i\mathbf q\cdot(\mathbf R+\mathbf x)}+C^{\rm DD}(\mathbf q)$, divide by $\sqrt{M_\kappa M_{\kappa'}}$ and diagonalize.

The data at grid points are reproduced, including the acoustic sum rule at $\Gamma$. For $\mathbf q\to0$ the interpolated part tends to $S(\Gamma)$ and the restored part supplies the jump of (1).

## Error analysis

**Decay and order.** Suppose the function to be interpolated contains a non-analytic term $q^nf(\hat{\mathbf q})$ near $\Gamma$. In its back-transform $\int d^3q\,q^nf(\hat{\mathbf q})e^{-i\mathbf q\cdot\mathbf d}$, the substitution $\mathbf q=\mathbf y/d$ extracts the factor $d^{-(3+n)}$. The same scaling estimates the interpolation error. On a grid of spacing proportional to $1/L$, with $L$ the supercell length, the homogeneous term looks the same for every $L$ as a function of $\mathbf qL$, apart from the factor $L^{-n}$. Close to $\Gamma$ and to leading order, the largest error in $C$ thus scales as $L^{-n}$.

Without subtraction $n=0$: refinement narrows the bad region but does not lower its largest error.

**What remains.** The charge density created by moving atom $\kappa$ expands as $-iZ^*\mathbf q$, plus a quadrupole term of order $q^2$, plus an octupole term of order $q^3$. The interaction is a product of two such densities divided by $\mathbf q\cdot\varepsilon\cdot\mathbf q$. Dipole–quadrupole coupling gives $n=1$ and a $d^{-4}$ tail. The dynamical quadrupole is a third-rank tensor, odd under inversion, so it vanishes when every atom sits at an inversion centre. The next terms, dipole–octupole coupling and the wave-vector dependence of the screening, have $n=2$ and a $d^{-5}$ tail.

**Input errors.** Scaling all Born charges by $1+\delta$ leaves $C(\Gamma)$ untouched but changes the restored jump by the fraction $2\delta$ of its value, to first order. For a mode whose squared frequency rises from $\omega_{\rm TO}^2$ to $\omega_{\rm LO}^2$,

$$\delta\omega_{\rm LO}\approx\frac{\omega_{\rm LO}^2-\omega_{\rm TO}^2}{\omega_{\rm LO}}\,\delta .\tag{3}$$

Grid refinement does not remove this error at $\mathbf q\to0$.

## Angular law for a uniaxial crystal

Take two atoms per cell with reduced mass $\mu$ and Born charges $\pm Z^*_i$ along axis $i$. Write $W=\omega^2$, $T_i=\omega_{{\rm TO},i}^2$. The relative displacement obeys $\mu(T_i-W)u_i=Z^*_iE_i$, and its dipole is $Z^*_iu_i$, so

$$\varepsilon_i(\omega)=\varepsilon_i+\frac{4\pi Z_i^{*2}}{\Omega\mu(T_i-W)}=\varepsilon_i\frac{L_i-W}{T_i-W},\qquad L_i=T_i+\frac{4\pi Z_i^{*2}}{\Omega\mu\varepsilon_i}.$$

With $\mathbf E\parallel\mathbf q$ at angle $\theta$ to the $c$ axis, $\hat{\mathbf q}\cdot\mathbf D=0$ becomes $\varepsilon_z(\omega)\cos^2\theta+\varepsilon_x(\omega)\sin^2\theta=0$, or

$$\varepsilon_z\cos^2\theta\,(L_z-W)(T_x-W)+\varepsilon_x\sin^2\theta\,(L_x-W)(T_z-W)=0.\tag{4}$$

Its two roots are the extraordinary modes. The third mode, polarized normal to both $\mathbf q$ and $c$, feels no macroscopic field and stays at $\omega_{{\rm TO},x}$. At $\theta=0$ the roots are $L_z$ and $T_x$; at $90^\circ$ they are $L_x$ and $T_z$.

## Worked example

The reference crystal is a compressed rocksalt lattice with $a=4.20$ Å, $c=4.00$ Å, cell volume 17.64 Å³ and masses 70 and 16 u. The cation has charge $+2$. The anion has a core of charge $+2$ and a massless shell of charge $-4$, tied by a spring of 95 eV/Å². Central springs of 14 eV/Å² join each cation to its six neighbouring shells. All charges interact through the bare Coulomb law, except a core with its own shell, which only the spring couples. Thus neither $Z^*$ nor $\varepsilon$ is put in. The shell response gives $Z^*_x=1.742$, $Z^*_z=2.493$, $\varepsilon_x=3.267$, $\varepsilon_z=3.732$. The zero-field optical energies are 0.07174 eV along $x$ and 0.05488 eV along $z$.

At $q=10^{-4}$ bohr⁻¹, in four directions, the microscopic matrix was compared with (1). The largest difference was $1.1\times10^{-8}$ Ha/bohr².

**Longitudinal energy along $c$.** With $e^2/4\pi\epsilon_0=14.40$ eV Å, the added force constant is

$$\frac{4\pi(14.40)(2.493)^2}{17.64\times3.732}=17.08\ \text{eV/Å}^2 .$$

The reduced mass is $70\times16/86=13.02$ u, for which $\hbar^2/\mu=3.210\times10^{-4}$ eV Å². Their product is $5.483\times10^{-3}$ eV². Adding $0.05488^2=3.012\times10^{-3}$ eV² and taking the root gives 0.0922 eV (743 cm⁻¹). Along $x$ the same steps give 0.0906 eV (731 cm⁻¹).

**At 45°.** In units of $10^{-3}$ eV², $L_z=8.495$, $T_x=5.147$, $L_x=8.205$ and $T_z=3.012$. The equal angular weights drop out of (4), which becomes

$$6.999W^2-87.56W+243.9=0 .$$

The roots $W=4.187$ and $8.323$ correspond to 0.0647 and 0.0912 eV. From 0° to 90° the lower extraordinary mode moves from 0.0717 to 0.0549 eV, the upper one only from 0.0922 to 0.0906 eV. The restored interpolation agreed with (4) at 0°, 30°, 45°, 60° and 90°, within a few $10^{-6}$ eV.

**Finite wave vector.** On the $6^3$ grid the highest mode at 45° is as follows, in eV:

| $q$ (Å⁻¹) | true | plain | restored |
|---|---|---|---|
| 0.01 | 0.09123 | 0.07175 | 0.09123 |
| 0.10 | 0.09113 | 0.07268 | 0.09112 |
| 0.30 | 0.09033 | 0.08196 | 0.09027 |

Here "true" means the shell model evaluated directly. For 36 wave vectors between 0.01 and 0.30 Å⁻¹ at 0°, 90° and 45° to the $c$ axis in the $xz$ plane, the largest error of the three optical branches without subtraction is 0.0204 eV on the $4^3$, $6^3$ and $8^3$ grids alike, as $n=0$ predicts. This is the gap $0.0922-0.0717$ eV, some 22% of the longitudinal energy. With subtraction the errors are 5.6, 3.4 and $2.0\times10^{-4}$ eV. From $6^3$ to $8^3$ the ratio is 0.57, close to $(6/8)^2=0.56$. From $4^3$ to $6^3$ it is 0.62 instead of 0.44, so these three grids alone do not establish the power.

Changing $\Lambda$ from 0.5 to 0.8 bohr⁻¹ on the $6^3$ grid moved these optical energies by less than $4\times10^{-12}$ eV.

**Size of the remainder.** Doubling a small $\mathbf q$ multiplies the change of $S$ by 4.000, so no term of order $q$ is present. The change is not a quadratic form in $\mathbf q$, which confirms a non-analytic term with $n=2$. On a $12^3$ grid the largest remainder constant falls from 0.062 eV/Å² at 7–9 Å to 0.011 at 11.5–13.5 Å, a factor 0.17; the analytic dipole constants fall only to 0.30 of their value. The remainder decays faster, but it is not small: on the $8^3$ grid at 9–11 Å it is still 35% of the largest unsubtracted constant.

**Born charges.** For $\delta=0.05$, (3) gives $5.48\times10^{-3}\times0.05/0.0922=0.0030$ eV. The full calculation also gives 0.0030 eV, about nine times the grid error on $6^3$.

**Sites without inversion.** The same ionic and shell charges on a compressed zinc-blende lattice, with other bond springs, leave a non-analytic term of order $q$. This lattice is unstable, since some of its squared frequencies are negative; it serves only to test the force matrix and the highest mode. Its departure from linearity in $\mathbf q$ is 0.33 Ha/bohr for the one combination of directions tested. Yet the highest mode near $\Gamma$ has an error of $3.4\times10^{-4}$ eV on the $6^3$ grid, as in rocksalt. The near equality has no special meaning, since the springs differ, but the absence of a large error has a reason. Time reversal gives $\omega(\mathbf q)=\omega(-\mathbf q)$, while a first-order shift from a term odd in $\mathbf q$ would change sign. For a non-degenerate branch that shift vanishes and the effect on $\omega^2$ starts at $q^2$. Acoustic branches have $\omega^2\propto q^2$ themselves, so there the same term acts at leading order, and quadrupoles should be subtracted too.

## Bearing on a power-device oxide

The model resembles Ga₂O₃ in two respects only: that oxide has a clamped-ion dielectric constant of roughly 3.5 and polar phonons that reach roughly 0.1 eV. The static constants of the model, $\varepsilon_iL_i/T_i=5.2$ along $x$ and 10.5 along $z$, and its lack of low-energy polar modes are not those of the real crystal. The real monoclinic crystal has ten atoms per primitive cell, many polar modes and off-diagonal dielectric elements, so (4) does not apply to it, whereas (2) does. Its atoms lie on mirror planes, not on inversion centres, so the quadrupole term with $n=1$ remains after the subtraction, and the order $n=2$ found for the rocksalt force matrix does not carry over. In the model at 400 K, a mode at the longitudinal energy along $c$ has thermal occupation 0.074; at the zero-field energy it would be 0.26. The thermal factor in phonon absorption by carriers would be misjudged accordingly.

Doped devices break the assumption of no free carriers. At $10^{18}$ cm⁻³ and a rough mass of $0.3\,m_e$, the screened plasmon energy is 0.0375 eV. Adding $-\varepsilon_xP/W$ to $\varepsilon_x(\omega)$, with $P=1.41\times10^{-3}$ eV², gives $W^2-(L_x+P)W+PT_x=0$. Its upper root is 0.0937 eV, a shift of $+0.003$ eV for undamped carriers at long wavelength. The shift is nearly proportional to the density at low doping: at $10^{16}$ cm⁻³ it is only about $3\times10^{-5}$ eV. These values hold only for $q$ well below $\omega/v$, with $\hbar v=\sqrt{k_BT\hbar^2/m}\approx0.94$ eV Å at 400 K, that is well below 0.1 Å⁻¹. There the interpolation error, which grows as $q^2$, is far smaller than its largest value on the $6^3$ grid, reached near 0.3 Å⁻¹, so the shift should not be measured against that largest value. Damping is not small either: a mobility of 100 cm²/Vs means $\hbar/\tau\approx0.04$ eV, comparable with the plasmon energy, and this reduces the shift. Thermal expansion on heating by 100 K softens the longitudinal mode by about 0.0003 eV, for a rough Grüneisen parameter of 1.5 and volume expansion of $2\times10^{-5}$ K⁻¹. In a 10 nm film the bulk limit requires $q$ well above 0.01 Å⁻¹, and between about 5 and $9\times10^{-5}$ Å⁻¹ the light line crosses the phonon energies. Retardation mixes phonons with light there, and it still lowers the lower extraordinary mode at 45° by about 0.0005 eV at $5\times10^{-4}$ Å⁻¹. The limit $\mathbf q\to0$ in (1) therefore means a wave vector small on the scale of the Brillouin zone but well above the light line. The remaining values are in the numerical output below.

## Calculated quantities

```
lattice a, c: 4.20, 4.00 angstrom
cell volume: 17.640 angstrom^3
masses cation, anion: 70, 16 u
charges cation, core, shell: 2, 2, -4 e
bond, core-shell spring: 14, 95 eV/angstrom^2
cation Born charge x, z: 1.7420, 2.4931 e
clamped-ion eps x, z: 3.2669, 3.7323
TO energy x, z: 0.07174, 0.05488 eV
LO energy x, z: 0.09058, 0.09217 eV
LO x, z converted: 730.6, 743.4 cm^-1
lowest mode on 8^3 grid, Gamma excluded: 0.01065 eV
largest lattice-sum error: 1.6e-08 a.u.
largest long-wave-limit error: 1.1e-08 Ha/bohr^2
angle from c axis (deg): extraordinary lower, upper (eV)
   0: 0.07174, 0.09217
  30: 0.06851, 0.09166
  45: 0.06471, 0.09123
  60: 0.06023, 0.09088
  90: 0.05488, 0.09058
top mode at 45 deg, 6^3 grid: q (1/angstrom): true, plain, restored (eV)
  0.01: 0.09123, 0.07175, 0.09123
  0.05: 0.09120, 0.07196, 0.09120
  0.10: 0.09113, 0.07268, 0.09112
  0.20: 0.09083, 0.07620, 0.09080
  0.30: 0.09033, 0.08196, 0.09027
largest optical error: region, grid: plain, restored (eV)
  near, 4^3: 2.04e-02, 5.55e-04
  near, 6^3: 2.04e-02, 3.44e-04
  near, 8^3: 2.04e-02, 1.96e-04
  zone, 4^3: 1.47e-02, 7.25e-04
  zone, 6^3: 6.26e-03, 2.77e-04
  zone, 8^3: 2.18e-03, 7.47e-05
shift on changing range 0.5 to 0.8 /bohr: 3.3e-12 eV
remainder growth when q doubles: 3.9999 to 4.0000
order-q^2 non-analytic rest, rocksalt: 2.4485 Ha
largest constant: analytic dipole, plain, remainder (eV/angstrom^2)
  8^3, 9-11 angstrom: 5.48e-02, 8.13e-02, 2.88e-02
  12^3, 7-9 angstrom: 1.07e-01, 1.56e-01, 6.17e-02
  12^3, 11.5-13.5 angstrom: 3.17e-02, 3.94e-02, 1.07e-02
LO z shift for Born charges 5% too large: 0.00300 eV
order-q non-analytic rest, rocksalt: 2.8e-13 Ha/bohr
order-q non-analytic rest, zinc-blende: 3.3e-01 Ha/bohr
top-mode error near centre, 6^3, rocksalt: 3.44e-04 eV
top-mode error near centre, 6^3, zinc-blende: 3.41e-04 eV
carriers 1e+18 cm^-3, mass 0.3 m_e: plasmon 0.0375 eV
retardation matters below about q = 5.0e-05 1/angstrom
film of 10 nm: bulk law needs q above 0.010 1/angstrom
rough inputs: Grueneisen 1.5, expansion 2e-05 /K
softening of LO z for 100 K heating: 0.00028 eV
occupation at 400 K, LO z energy: 0.0741
occupation at 400 K, TO z energy: 0.2554
```
